# Freezing the a1 orbital in a four-electron three-site Hubbard ring

## Problem

Three equivalent dangling bonds around a vacancy form a triangle of symmetry \(C_{3v}\). One orbital is kept per site, and the sites share four electrons:

\[
H=-t\sum_{i\neq j,\sigma}c^\dagger_{i\sigma}c_{j\sigma}+U\sum_i n_{i\uparrow}n_{i\downarrow},\qquad t>0,\;U>0 .
\]

The sum over \(i\neq j\) contains each bond in both directions. The symmetric orbital \(a_1=(1,1,1)/\sqrt3\) has energy \(-2t\). The two orbitals orthogonal to it form the pair \(e\) at \(+t\). The lowest configuration is therefore \(a_1^2e^2\), with the terms \({}^3A_2\), \({}^1E\) and \({}^1A_1\).

The smallest active space for these terms keeps the partly filled \(e\) pair and freezes \(a_1\) with two electrons. The task is to find what this costs.

1. Find all energies of the four-electron model.
2. Find the gaps from \({}^3A_2\) to the lowest \({}^1E\) and \({}^1A_1\) with \(a_1\) frozen, and the mechanism of the error.
3. Find the error for weak and strong repulsion, and the \(U/t\) at which it reaches a given fraction \(p\) of the true gap.
4. Bound the ratio of the two true gaps.
5. Evaluate everything for \(t=0.50\) eV and \(U=2.00\) eV, and judge what the model leaves out.

"Full" and "true" mean complete diagonalization of this model. They do not mean an exact description of a real defect.

## Hints

**Hint 1.** Six spin orbitals with four electrons have two holes. Rewrite \(H\) for the holes and watch the sign of the hopping.

**Hint 2.** Two holes in a triplet cannot share a site. For singlets, use states with both holes on one site and states with the holes on two sites.

**Hint 3.** Freezing \(a_1\) with two electrons puts both holes in \(e\). Find these states at \(U=0\), then take the matrix of the repulsion between them and the remaining states.

**Hint 4.** For the ratio, insert a fraction of one gap into the quadratic equation of the other.

## Solution

### 1. The full spectrum

Define \(h_{i\sigma}=c^\dagger_{i\sigma}\), so that \(h^\dagger_{i\sigma}\) creates a hole. For \(i\neq j\),

\[
c^\dagger_{i\sigma}c_{j\sigma}=h_{i\sigma}h^\dagger_{j\sigma}=-h^\dagger_{j\sigma}h_{i\sigma},
\]

so the holes hop with amplitude \(+t\). A hole costs \(+2t\) in \(a_1\) and \(-t\) in \(e\). With hole numbers \(m_{i\sigma}=1-n_{i\sigma}\) and two holes in total,

\[
\sum_i n_{i\uparrow}n_{i\downarrow}=\sum_i(1-m_{i\uparrow})(1-m_{i\downarrow})=3-2+D=1+D,
\]

where \(D\) counts sites holding two holes. The repulsion is thus \(U+UD\).

**Triplets.** The spatial part is antisymmetric, so \(D=0\). Both holes in \(e\) give \({}^3A_2\); one in \(a_1\) and one in \(e\) give \({}^3E\):

\[
E({}^3A_2)=U-2t,\qquad E({}^3E)=U+t .
\]

**Singlets.** Let \(|F\rangle\) be the filled shell and let \(i,j,k\) be the three different sites. Take

\[
|D_i\rangle=h^\dagger_{i\uparrow}h^\dagger_{i\downarrow}|F\rangle,\qquad
|B_k\rangle=\tfrac{1}{\sqrt2}\left(h^\dagger_{i\uparrow}h^\dagger_{j\downarrow}+h^\dagger_{j\uparrow}h^\dagger_{i\downarrow}\right)|F\rangle .
\]

The label \(k\) is the site opposite the bond \(ij\). Moving either hole of \(|D_i\rangle\) to site \(j\) gives the two terms of \(\sqrt2|B_k\rangle\), and moving one to \(k\) gives \(\sqrt2|B_j\rangle\). From \(|B_k\rangle\), a hole can join the other one, in two ways for each final site, or move to the empty site \(k\). With \(T\) the hopping operator,

\[
T|D_i\rangle=\sqrt2\,t\left(|B_j\rangle+|B_k\rangle\right),
\]
\[
T|B_k\rangle=\sqrt2\,t\left(|D_i\rangle+|D_j\rangle\right)+t\left(|B_i\rangle+|B_j\rangle\right).
\]

Each bracket sums over the two other labels. On the uniform combination (\(A_1\)) this sum gives a factor 2. On combinations whose coefficients add to zero (\(E\)) it gives \(-1\). In the basis \((D,B)\), less the constant \(U\),

\[
M_E=\begin{pmatrix}U&-\sqrt2t\\-\sqrt2t&-t\end{pmatrix},\qquad
M_{A}=\begin{pmatrix}U&2\sqrt2t\\2\sqrt2t&2t\end{pmatrix}.
\]

The count is complete: \({}^3A_2\), \({}^3E\), two \({}^1E\) and two \({}^1A_1\) hold \(3+6+4+2=15\) states, the number of ways to place four electrons in six spin orbitals.

To measure from \({}^3A_2\), add \(2t\) to each diagonal. The \(E\) matrix then has trace \(U+3t\) and determinant \((U+2t)t-2t^2=tU\). The \(A_1\) matrix has trace \(U+6t\) and determinant \((U+2t)4t-8t^2=4tU\). The gaps obey

\[
g_E^2-(U+3t)g_E+tU=0,\qquad g_A^2-(U+6t)g_A+4tU=0,
\]

and the lower roots are

\[
g_E=\tfrac12\left[U+3t-R_E\right],\quad R_E=\sqrt{(U+3t)^2-4tU},
\]
\[
g_A=\tfrac12\left[U+6t-R_A\right],\quad R_A=\sqrt{(U+6t)^2-16tU}.
\]

Traces and determinants are positive, so both gaps are positive and \({}^3A_2\) is the ground term for all \(U>0\). This needs \(t>0\); for \(t<0\) the \(e\) pair lies below \(a_1\) and the starting configuration is a different one.

### 2. Freezing the orbital

With both holes in \(e\), the hopping energy is \(-2t\), which is zero on the gap scale. At \(U=0\) the corresponding vector \((d,b)\) satisfies

\[
E:\;2d-\sqrt2\,b=0\;\Rightarrow\;d^2=\tfrac13;\qquad
A_1:\;2d+2\sqrt2\,b=0\;\Rightarrow\;d^2=\tfrac23 .
\]

The repulsion in such a state is \(Ud^2\), so the frozen gaps are

\[
g_E^{\rm fr}=\frac U3,\qquad g_A^{\rm fr}=\frac{2U}3 .
\]

The orthogonal vectors have \(d^2=\tfrac23\) and \(\tfrac13\). They are \(a_1^1e^3\) for \(E\), with one hole moved to \(a_1\) at a cost \(3t\), and \(a_1^0e^4\) for \(A_1\), with two holes moved at a cost \(6t\). The repulsion couples each pair of vectors with strength \(|c|=U\sqrt{\tfrac13\cdot\tfrac23}=\sqrt2\,U/3\). In this basis the gap matrices are

\[
\begin{pmatrix}U/3&c\\c&3t+2U/3\end{pmatrix},\qquad
\begin{pmatrix}2U/3&c\\c&6t+U/3\end{pmatrix}.
\]

Freezing \(a_1\) drops \(c\). The coupling lowers both singlets. The state \({}^3A_2\) has no partner of its own spin and symmetry, so it is not lowered, and both frozen gaps are too large.

Let \(\varepsilon=g^{\rm fr}-g\) be the error and \(\Delta\) the difference of the diagonal elements: \(\Delta_E=3t+U/3\) and \(\Delta_A=6t-U/3\). The eigenvalue condition \((g^{\rm fr}-g)(g^{\rm fr}+\Delta-g)=c^2\) becomes

\[
\varepsilon=\frac{c^2}{\Delta+\varepsilon}.
\]

The first row of the eigenvalue equation gives the ratio of the admixed to the main amplitude as \(-\varepsilon/c\). The admixed weight is therefore

\[
w=\frac{\varepsilon^2}{c^2+\varepsilon^2}.
\]

The \(a_1\) occupation is \(2-w_E\) in \({}^1E\) and \(2-2w_A\) in \({}^1A_1\). Since \(c^2=\varepsilon(\Delta+\varepsilon)\), this gives \(w/(1-w)=\varepsilon/(\Delta+\varepsilon)\), or

\[
\varepsilon=(\Delta+\varepsilon)\,\frac{w}{1-w}.
\]

The weight ratio \(w/(1-w)\) is thus multiplied by an energy that is at least twice the gap. For \({}^1E\), \(\Delta_E+\varepsilon_E=3t+2U/3-g_E\) exceeds \(2t\), while \(g_E<t\), because the lowest eigenvalue lies below the diagonal element \(t\) of the gap matrix in the site basis. For \({}^1A_1\), \(\Delta_A+\varepsilon_A=6t+U/3-g_A\). Inserting \(x=2t+U/9\) in the left side of the \(A_1\) quadratic gives \(-\tfrac{8}{81}(U-9t)^2\le0\), so \(g_A\le2t+U/9\) and \(\Delta_A+\varepsilon_A\ge2g_A\), with equality at \(U=9t\). An occupation near two is therefore weak evidence that freezing is safe.

Reoptimizing the orbitals does not help while they keep the symmetry of the triangle, since three site orbitals allow one \(a_1\) combination. Lowering the symmetry changes this for \({}^1E\). The partner that is odd under the mirror exchanging sites 2 and 3 has natural occupations 2, 1 and 1 exactly; its filled orbital is about \((0.25,\,0.68,\,0.68)\) at \(U=4t\). Freezing that orbital gives the exact energy of this partner, but the other partner is then no longer degenerate with it.

### 3. Weak and strong repulsion

For \(U\ll t\), put \(\Delta_E\approx3t\), \(\Delta_A\approx6t\) and drop \(\varepsilon\) on the right:

\[
\varepsilon_E\approx\frac{2U^2}{27t},\qquad \varepsilon_A\approx\frac{U^2}{27t}.
\]

The \({}^1E\) error is twice as large because its partner is half as far away.

For \(U\gg t\), write the quadratics as \(g_E=tU/(U+3t-g_E)\) and \(g_A=4tU/(U+6t-g_A)\). The gaps tend to \(t\) and \(4t\): the holes avoid sharing a site, and hopping alone sets the energies. The frozen gaps keep growing with \(U\), because two holes confined to \(e\) cannot separate fully in a singlet.

For the threshold, set \(g^{\rm fr}=(1+p)g\). In the \(E\) case \(U=3(1+p)g_E\). Inserting this in the quadratic and dividing by \(g_E\) gives

\[
g_E-3(1+p)g_E-3t+3(1+p)t=0\;\Rightarrow\;g_E=\frac{3pt}{2+3p}.
\]

In the \(A_1\) case \(U=\tfrac32(1+p)g_A\), and the same step gives

\[
g_A-\tfrac32(1+p)g_A-6t+6(1+p)t=0\;\Rightarrow\;g_A=\frac{12pt}{1+3p}.
\]

Hence

\[
\left(\frac Ut\right)_E=\frac{9p(1+p)}{2+3p},\qquad
\left(\frac Ut\right)_A=\frac{18p(1+p)}{1+3p}.
\]

For \(p=0.10\) these are 0.43 and 1.52. The one-electron gap is \(3t\), so a 10 % error in \({}^1E\) already appears when \(U\) is about one seventh of that gap.

### 4. The gap ratio

Let \(f(x)=x^2-(U+3t)x+tU\). It is negative between its two roots, the lower of which is \(g_E\).

Put \(y=g_A/2\). The \(A_1\) quadratic divided by 4 reads \(y^2-\tfrac12(U+6t)y+tU=0\), so

\[
f(y)=\tfrac12(U+6t)y-(U+3t)y=-\tfrac12Uy<0 .
\]

Thus \(y>g_E\), or \(g_A>2g_E\).

Now put \(z=g_A/4\). The same quadratic gives \(tU=(U+6t)z-4z^2\), so \(f(z)=3z(t-z)\). The lowest eigenvalue of a coupled matrix lies below each diagonal element, and one element of the \(A_1\) gap matrix in the site basis is \(4t\). Hence \(z<t\) and \(f(z)>0\). Since \(f(t)=-2t^2<0\), \(t\) lies between the roots, and \(z\), being smaller than \(t\) with \(f(z)>0\), lies below \(g_E\). Together,

\[
2<\frac{g_A}{g_E}<4 .
\]

The frozen model gives 2 at every \(U\).

Diagonalizing the original electron Hamiltonian at \(U/t=0.1,1,4,20\) and \(200\) reproduced both gap formulas within the test's relative tolerance of \(10^{-5}\), and the ratio stayed within these bounds.

### 5. Numbers and neglected effects

For \(t=0.50\) eV and \(U=2.00\) eV,

\[
g_E=\tfrac12\left(3.5-\sqrt{12.25-4}\right)=0.314\ \text{eV},
\]
\[
g_A=\tfrac12\left(5-\sqrt{25-16}\right)=1.000\ \text{eV}.
\]

The frozen gaps are 0.667 and 1.333 eV. The errors are 0.353 eV, or 112 % of the full gap, for \({}^1E\), and 0.333 eV, or 33 %, for \({}^1A_1\). The full ratio is 3.19.

The two errors are close in eV because \(\Delta_E=2.17\) eV and \(\Delta_A=2.33\) eV are close, with the same \(|c|=0.943\) eV. The weak-coupling factor of two is gone. The weak-coupling formulas of section 3 give gaps of 0.074 eV for \({}^1E\), far too low, and 1.037 eV for \({}^1A_1\). Keeping the full denominators, \(\varepsilon\approx c^2/\Delta\), gives 0.256 and 0.952 eV. The \(a_1\) occupations are 1.88 and 1.78: an admixed weight of 12 % accompanies a gap that is wrong by more than a factor of two.

In thermal equilibrium at 300 K, the population of \({}^1E\) relative to \({}^3A_2\) is \(\tfrac23e^{-g_E/kT}\), the prefactor being the ratio of degeneracies. It is \(4\times10^{-6}\) with the full gap and \(4\times10^{-12}\) with the frozen one. Both are negligible, but they differ by six orders of magnitude.

**The real case.** The neutral divacancy in SiC, in its axial forms, has a triplet ground state with two electrons in an \(e\) level, largely on the three carbon dangling bonds. The zero-phonon line of its triplet optical transition lies at roughly 1.1 eV, while the model gives a vertical energy at fixed geometry. The model puts \({}^3E\) at \(3t=1.5\) eV, the same order but higher. The parameters are round values, not a fit. The triplet transition of the model does not depend on \(U\), so this comparison does not test \(U\).

The assumption of purely on-site repulsion certainly fails in a real defect. A repulsion \(V\) between neighbours can be included without new work, since all sites are mutual neighbours. With \(n_i^2=n_i+2n_{i\uparrow}n_{i\downarrow}\) and four electrons,

\[
\sum_{i<j}n_in_j=\tfrac12\Big(16-\sum_in_i^2\Big)=6-\sum_in_{i\uparrow}n_{i\downarrow},
\]

so \(V\) replaces \(U\) by \(U-V\), apart from a constant. For an assumed \(V=0.50\) eV the full gaps fall to 0.275 and 0.814 eV, and the freezing errors to 0.225 and 0.186 eV.

Two further changes were computed separately, with \(V=0\):

- A direct exchange of 0.05 eV between sites, together with the pair hopping of equal size that real orbitals imply, raises the full gaps to 0.407 and 1.117 eV; the freezing errors become 0.326 and 0.350 eV.
- A fourth, filled dangling bond on the axis, with level \(-3.0\) eV, hopping 0.3 eV to each of the three sites and the same on-site \(U\), lowers the gaps by 0.011 and 0.016 eV. These shifts depend on the assumed values: a hopping of 0.6 eV makes them 0.046 and 0.075 eV. This geometry is that of a vacancy with a single axial neighbour. The divacancy has three silicon dangling bonds on that side instead, and their effect is not estimated here.

At the assumed values of neighbour repulsion or direct exchange, the freezing errors stay above 0.18 eV. They depend on \(U-V\) and fall quickly for larger \(V\): to 0.114 and 0.081 eV at \(V=1.0\) eV, and to 0.033 and 0.020 eV at \(V=1.5\) eV. Band continua, dynamic screening and vibronic motion are outside the model, and their effect is not estimated here.

## Variation 1: can a refitted interaction repair the frozen model?

Keep \(a_1\) frozen, but allow any real two-electron interaction with \(C_{3v}\) symmetry and the usual symmetry of Coulomb integrals. Let \(x,y\) be the real \(e\) orbitals, \(J_{xx}=J_{yy}\) and \(J_{xy}\) their Coulomb integrals and \(K\) their exchange integral. The frozen shell shifts \(x\) and \(y\) equally and drops out of the gaps.

The triplet has energy \(J_{xy}-K\) and the open-shell singlet \(J_{xy}+K\). The closed-shell states \(x^2\) and \(y^2\) are coupled by \(K\), which gives \(J_{xx}-K\) for \((x^2-y^2)/\sqrt2\) and \(J_{xx}+K\) for \((x^2+y^2)/\sqrt2\). The open-shell singlet and \((x^2-y^2)/\sqrt2\) are partners in \({}^1E\), so \(J_{xx}-K=J_{xy}+K\). Therefore

\[
g_E^{\rm fr}=2K,\qquad g_A^{\rm fr}=(J_{xy}+3K)-(J_{xy}-K)=4K .
\]

The ratio stays at 2, and no choice of \(K\) repairs both gaps. For the Hubbard ring \(K=U\sum_ix_i^2y_i^2=U/6\), as required.

In the example, fitting \({}^1E\) needs \(U=3g_E=0.942\) eV. The frozen \({}^1A_1\) gap is then 0.628 eV, too low by 0.372 eV. The refit has moved the error from one singlet to the other.

## Variation 2: how does \({}^1E\) split when one site is shifted?

Add \(s\,n_1\), a static stand-in for strain or distortion. Since \(n_1=2-m_1\), where \(m_1\) is the number of holes on site 1, the first-order splitting follows from \(\langle m_1\rangle\) in the two partners. Write a partner as \(\sum_iv_i(\alpha|D_i\rangle+\beta|B_i\rangle)\), with \(\alpha^2+\beta^2=1\). State \(|D_1\rangle\) has two holes on site 1, and \(|B_2\rangle\) and \(|B_3\rangle\) have one each, so

\[
\langle m_1\rangle=2\alpha^2v_1^2+\beta^2(1-v_1^2).
\]

The mirror exchanging sites 2 and 3 separates the partners \(v=(2,-1,-1)/\sqrt6\) and \((0,1,-1)/\sqrt2\), with \(v_1^2=\tfrac23\) and 0. The difference in \(\langle m_1\rangle\) is \(\tfrac43\alpha^2-\tfrac23\beta^2=2(\alpha^2-\tfrac13)\), and the splitting is

\[
\delta=2|s|\left|\alpha^2-\tfrac13\right| .
\]

The frozen state has \(\alpha^2=\tfrac13\), so its linear splitting vanishes. In this model the linear splitting of \({}^1E\) therefore requires mixing with \(a_1^1e^3\).

In the full state \(\alpha^2=\partial g_E/\partial U=\tfrac12[1-(U+t)/R_E]=0.065\), which gives \(\delta=0.537\,|s|\). For \(s=0.05\) eV the linear formula predicts 26.9 meV, and diagonalization gives 25.9 meV.

The frozen model gives 1.7 meV, a second-order effect. The shift raises orbital \(x\) by \(2s/3\) and leaves \(y\) in place. This couples \((x^2-y^2)/\sqrt2\) to \({}^1A_1\), a distance \(U/3\) above, with strength \(2s/3\), and lowers it by \((2s/3)^2/(U/3)=4s^2/(3U)=1.7\) meV. Freezing the undistorted orbital \((1,1,1)/\sqrt3\) thus understates the splitting at \(s=0.05\) eV by a factor of about 16. For smaller shifts the factor grows as \(1/|s|\), because the full splitting is linear in \(s\) and the frozen one quadratic. This holds only for that choice of frozen orbital. A calculation on the distorted system would usually freeze the filled orbital of the triplet, which is the lowest orbital of the shifted one-electron Hamiltonian. That orbital contains an \(e\) admixture linear in \(s\), so the splitting is linear again. It is 58 meV at \(s=0.05\) eV, too large by a factor of about 2.2. The remaining values, including a scan over \(U/t\), are in the numerical output.

## Table of computed values

```
hopping t = 0.50 eV, repulsion U = 2.00 eV, U/t = 4.0
a1-e one-electron gap 3t = 1.50 eV
total energy of 3A2 = 1.0000 eV
3E above 3A2 = 1.5000 eV
1E  gap: full 0.3139 eV, frozen 0.6667 eV
1E  error: 0.3528 eV = 112.4 % of full gap
1E  gap to second order in U: 0.0741 eV
1A1 gap: full 1.0000 eV, frozen 1.3333 eV
1A1 error: 0.3333 eV = 33.3 % of full gap
1A1 gap to second order in U: 1.0370 eV
gap ratio 1A1/1E: full 3.186, frozen 2.000
weight outside a1^2 e^2: 1E 0.1228, 1A1 0.1111
a1 occupation: 1E 1.8772, 1A1 1.7778 electrons
coupling |c| = 0.9428 eV
U refitted to full 1E gap = 0.9416 eV
  frozen 1A1 gap then 0.6277 eV, error -0.3723 eV
10 % error reached at U = 0.2152 eV (1E), 0.7615 eV (1A1)
  that is U/t = 0.4304 (1E), 1.5231 (1A1)
scan: U/t, full gaps 1E 1A1 (eV), errors 1E 1A1 (% of full)
   0.5  0.0746  0.1619    11.7     2.9
   1.0  0.1340  0.3139    24.4     6.2
   2.0  0.2192  0.5858    52.1    13.8
   4.0  0.3139  1.0000   112.4    33.3
   8.0  0.3915  1.4384   240.6    85.4
with neighbour repulsion V = 0.50 eV:
  full gaps 1E 0.2753, 1A1 0.8139 eV
  freezing errors 1E 0.2247, 1A1 0.1861 eV
with direct exchange X = 0.05 eV:
  full gaps 1E 0.4072, 1A1 1.1165 eV
  freezing errors 1E 0.3262, 1A1 0.3502 eV
mean number of two-hole sites in 1E = 0.0648
1E splitting per unit site shift = 0.5371
site shift 0.05 eV splits 1E by 25.87 meV (frozen: 1.66 meV)
fourth site: level -3.0 eV, hopping 0.3 eV, holds 2.000 electrons in 3A2
  gaps become 1E 0.3032, 1A1 0.9842 eV
  shifts 1E -0.0106, 1A1 -0.0158 eV
kT at 300 K = 25.85 meV
population 1E/3A2: full 3.56e-06, frozen 4.21e-12
```
